# Three-Phonon Absorption and Emission Rates from Cubic Lattice Anharmonicity: a numerical check

```python
# Result under test: relaxation rate of a phonon (frequency w) by cubic anharmonicity,
#   1/tau = (2 pi/hbar) sum { |V|^2 (n1-n2) delta(E+E1-E2)
#                             + (1/2)|V|^2 (1+n1+n2) delta(E-E1-E2) },
# with crystal momentum conserved modulo a reciprocal-lattice vector.
# n1, n2: Bose occupations of the partner modes; E = hbar w; V: cubic matrix element,
#   |V|^2 = (hbar/2)^3 |T|^2 / (N m^3 w w1 w2),  T: cubic amplitude of one cell.
# Lattice: fcc, nearest-neighbour Morse bonds at rest length, one atom per cell.
# Wave vectors are given as fractions f of the primitive reciprocal vectors.
from itertools import permutations, product
import numpy as np
import scipy.sparse as sp
from scipy.constants import hbar, k as kB, e as charge, m_e, atomic_mass

# ---------- model parameters (rough, round, in the regime of aluminium) ----------
mass = 27 * atomic_mass
bond = 0.286e-9
stiffness = 20.0
morse_a = 15e9
well = stiffness / (2 * morse_a**2)
third = -6 * well * morse_a**3
fourth = 14 * well * morse_a**4
film = 100e-9
temperature = 300.0
ep_coupling = 0.4
valence = 3
zeta = 0.4

lattice_a = bond * np.sqrt(2)
cell_volume = lattice_a**3 / 4
primitive = lattice_a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
bonds = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                  [1, -1, 0], [0, 1, -1], [-1, 0, 1]])
units = bonds @ primitive / bond
assert np.allclose(np.linalg.norm(units, axis=1), 1)
coef_nnn = third - 3 * stiffness / bond
coef_delta = stiffness / bond


def morse(r):
    return well * (1 - np.exp(-morse_a * (r - bond)))**2


def phonons(frac, stretch=1.0):
    """Frequencies [point, branch] and polarizations [point, branch, xyz]."""
    r = bond * stretch
    x = np.exp(-morse_a * (r - bond))
    slope = 2 * well * morse_a * (x - x * x)
    curv = 2 * well * morse_a**2 * (2 * x * x - x)
    nn = units[:, :, None] * units[:, None, :]
    springs = curv * nn + slope / r * (np.eye(3) - nn)
    factor = 2 * (1 - np.cos(2 * np.pi * frac @ bonds.T))
    dyn = np.einsum('pb,bij->pij', factor, springs) / mass
    w2, vec = np.linalg.eigh(dyn)
    return np.sqrt(w2), np.swapaxes(vec, 1, 2)


def cubic_amplitude(e0, e1, e2, f0, f1, f2):
    """Cell amplitude T for one polarization e0 and arrays e1, e2 [point, branch, xyz]."""
    d12 = np.einsum('pjx,pkx->pjk', e1, e2)
    d01, d02 = e1 @ e0, e2 @ e0
    total = 0
    for step, n in zip(bonds, units):
        phase = 1.0
        for f in (f0, f1, f2):
            phase = phase * (np.exp(2j * np.pi * (f @ step)) - 1)
        a0 = e0 @ n
        a1, a2 = (e1 @ n)[:, :, None], (e2 @ n)[:, None, :]
        tensor = coef_nnn * a0 * a1 * a2 + coef_delta * (
            a0 * d12 + a1 * d02[:, None, :] + a2 * d01[:, :, None])
        total = total + phase[:, None, None] * tensor
    return total


# ---------- test: amplitude and momentum rule from the full energy of a supercell ----------
cells = np.moveaxis(np.indices((3, 3, 3)), 0, -1)


def crystal_energy(u):
    total = 0.0
    for step, n in zip(bonds, units):
        diff = np.roll(u, tuple(-step), axis=(0, 1, 2)) - u
        total += morse(np.linalg.norm(bond * n + diff, axis=-1)).sum()
    return total


def mixed_third(fields, h):
    total = 0.0
    for s in product((1, -1), repeat=3):
        u = h * sum(si * fi for si, fi in zip(s, fields))
        total += np.prod(s) * crystal_energy(u)
    return total / (8 * h**3)


def supercell_amplitude(fracs, pols):
    h = 1e-3 * bond
    total = 0
    for pick in product((0, 1), repeat=3):
        fields = []
        for c, f, p in zip(pick, fracs, pols):
            angle = 2 * np.pi * (cells @ f)
            wave = np.sin(angle) if c else np.cos(angle)
            fields.append(wave[..., None] * p)
        value = (4 * mixed_third(fields, h / 2) - mixed_third(fields, h)) / 3
        total = total + 1j**sum(pick) * value
    return total


pols = np.array([[0.8, 0.5, -0.3], [0.2, -0.7, 0.6], [-0.4, 0.3, 0.9]])
f_a, f_b = np.array([1, 0, 1]) / 3, np.array([1, 1, 0]) / 3
f_sum_G, f_bad = np.array([1, 2, 2]) / 3, np.array([1, 1, 2]) / 3
direct_G = supercell_amplitude((f_a, f_b, f_sum_G), pols) / 27
direct_bad = supercell_amplitude((f_a, f_b, f_bad), pols) / 27
formula_G = cubic_amplitude(pols[0], pols[1][None, None], pols[2][None, None],
                            f_a, f_b[None], f_sum_G[None])[0, 0, 0]
assert abs(direct_G - formula_G) < 1e-4 * abs(third)
assert abs(direct_bad) < 1e-4 * abs(third)


# ---------- test: Bose factors from explicit sums over number states ----------
def relaxation_factor(labels, quanta, x_unit, mode, dim):
    """Energy-conserving net loss of one mode per unit excess, for unit V."""
    modes = len(quanta)
    ladder = sp.diags(np.sqrt(np.arange(1, dim)), 1)
    coordinate = (ladder + ladder.T).tocsr()
    ops = []
    for j in range(modes):
        op = sp.identity(1, format='csr')
        for i in range(modes):
            part = coordinate if i == j else sp.identity(dim, format='csr')
            op = sp.kron(op, part, format='csr')
        ops.append(op)
    ham = sum(ops[i] @ ops[j] @ ops[l] for i, j, l in set(permutations(labels))) / 6
    ham = ham.tocoo()
    final = np.array(np.unravel_index(ham.row, (dim,) * modes))
    start = np.array(np.unravel_index(ham.col, (dim,) * modes))
    change = final - start
    keep = np.array(quanta) @ change == 0
    means = 1 / np.expm1(x_unit * np.array(quanta))

    def loss(mean):
        ratio = mean / (1 + mean)
        prob = np.prod((1 - ratio)[:, None] * ratio[:, None]**start, axis=0)
        return -np.sum((prob * ham.data**2 * change[mode])[keep])

    excess = np.zeros(modes)
    excess[mode] = 0.1
    balance = loss(means)
    return (loss(means + excess) - balance) / 0.1, balance, means


fac_abs, bal, nb = relaxation_factor((0, 1, 2), (10, 13, 23), 0.1, 0, 22)
fac_emi, _, _ = relaxation_factor((0, 1, 2), (10, 13, 23), 0.1, 2, 22)
fac_same, bal_same, ns = relaxation_factor((0, 0, 1), (1, 2), 1.1, 1, 30)
assert abs(bal) < 1e-5 and abs(bal_same) < 1e-5
assert abs(fac_abs - (nb[1] - nb[2])) < 1e-4
assert abs(fac_emi - (1 + nb[0] + nb[1])) < 1e-4
assert abs(fac_same - 0.5 * (1 + 2 * ns[0])) < 1e-4

# ---------- test: golden rule from diagonalization of a level in a quasi-continuum ----------
levels = np.linspace(-2, 2, 801)
golden = 0.05
links = np.sqrt(golden * (levels[1] - levels[0]) / (2 * np.pi) * (1 + 0.25 * levels))


def survival(start_energy, times):
    ham = np.diag(np.concatenate(([start_energy], levels)))
    ham[0, 1:] = ham[1:, 0] = links
    energy, vec = np.linalg.eigh(ham)
    return np.abs(np.exp(-1j * np.outer(times, energy)) @ vec[0]**2)**2


p_early, p_late = survival(0.0, np.array([20.0, 60.0]))
decay_ratio = np.log(p_early / p_late) / 40 / golden
off_shell = survival(3.0, np.array([60.0]))[0]
assert abs(decay_ratio - 1) < 0.03     # finite band width shifts the rate by about 1 %
assert off_shell > 0.95

# ---------- modes of the worked example ----------
f_mode = np.array([zeta / 2, zeta / 2, zeta])
w_mode, e_mode = (x[0] for x in phonons(f_mode[None]))
dz = 1e-3
shift = np.array([dz / 2, dz / 2, dz])
w_up, w_dn = phonons((f_mode + shift)[None])[0][0], phonons((f_mode - shift)[None])[0][0]
velocity = np.abs(w_up - w_dn) / (2 * dz * np.sqrt(2) * 2 * np.pi / lattice_a)


def gruneisen(frac, w, pol):
    factor = 2 * (1 - np.cos(2 * np.pi * frac @ bonds.T))
    along = (pol @ units.T)**2
    change = bond * (coef_nnn * along + coef_delta * (1 + 2 * along))
    return -np.einsum('pb,pjb->pj', factor, change) / (6 * mass * w**2)


gamma_mode = gruneisen(f_mode[None], w_mode[None], e_mode[None])[0]
ds = 1e-4
gamma_direct = -(np.log(phonons(f_mode[None], 1 + ds)[0][0])
                 - np.log(phonons(f_mode[None], 1 - ds)[0][0])) / (6 * ds)
assert np.allclose(gamma_mode, gamma_direct, rtol=1e-4, atol=1e-5)

# ---------- zone sum for the rates ----------
mesh = 48
grid = np.moveaxis(np.indices((mesh,) * 3), 0, -1).reshape(-1, 3)
f1 = (grid + np.array([0.31, 0.47, 0.23])) / mesh
w1, e1 = phonons(f1)
smear = 2 * np.pi * 0.2e12


def bose(w, temp):
    return np.zeros_like(w) if temp == 0 else 1 / np.expm1(hbar * w / (kB * temp))


def delta_by_roots(weight, mismatch):
    """Average of weight*delta(mismatch), from sign changes along mesh lines."""
    shape = (mesh, mesh, mesh, 9)
    g, m = weight.reshape(shape), mismatch.reshape(shape)
    g2, m2 = np.roll(g, -1, axis=2), np.roll(m, -1, axis=2)
    cross = m * m2 < 0
    left, right = np.abs(m[cross]), np.abs(m2[cross])
    value = (right * g[cross] + left * g2[cross]) / (left + right)
    return np.sum(value / (left + right)) / mesh**3


def delta_by_gauss(weight, mismatch):
    bell = np.exp(-0.5 * (mismatch / smear)**2) / (smear * np.sqrt(2 * np.pi))
    return np.sum(weight * bell) / mesh**3


temps = [0.0, 77.0, 300.0, 600.0]
rates = np.zeros((3, 2, len(temps)))
gauss = np.zeros((3, 2))
for channel, sign in enumerate((1, -1)):      # 0: absorption, 1: emission
    f2 = f_mode + sign * f1
    w2, e2 = phonons(f2)
    wa, wb = w1[:, :, None], w2[:, None, :]
    for j in range(3):
        amp = cubic_amplitude(e_mode[j], e1, e2, f_mode, sign * f1, -f2)
        strength = np.pi * hbar / 4 * np.abs(amp)**2 / (mass**3 * w_mode[j] * wa * wb)
        mismatch = w_mode[j] + sign * wa - wb
        for i, temp in enumerate(temps):
            na, nb2 = bose(wa, temp), bose(wb, temp)
            factor = na - nb2 if channel == 0 else 0.5 * (1 + na + nb2)
            rates[j, channel, i] = delta_by_roots(strength * factor, mismatch)
            if temp == temperature:
                gauss[j, channel] = delta_by_gauss(strength * factor, mismatch)
room = temps.index(temperature)
total = rates.sum(axis=1)
total_gauss = gauss.sum(axis=1)
# finite mesh and finite smearing limit the agreement to some per cent
assert np.all(np.abs(total_gauss / total[:, room] - 1) < 0.10)

# ---------- neglected effects: rough estimates ----------
# The electron-phonon rate assumes that every mode has an equal share of the total coupling,
# so it can be far off for a single mode. The expansion shift is a first-order estimate.
gamma_all = gruneisen(f1, w1, e1)
h = 1e-4
bulk = 6 * (morse(bond * (1 + h)) + morse(bond * (1 - h))) / h**2 / (9 * cell_volume)
mode_energy = hbar * w1 * (bose(w1, temperature) + 0.5)
dilation = np.sum(gamma_all * mode_energy) / len(f1) / (bulk * cell_volume)


def bond_variance(temp):
    swing = 2 * (1 - np.cos(2 * np.pi * f1 @ bonds[0]))[:, None] * (e1 @ units[0])**2
    return np.sum(hbar / (2 * mass * w1) * (2 * bose(w1, temp) + 1) * swing) / len(f1)


assert abs(bond_variance(3000.0) / (kB * 3000 / (2 * stiffness)) - 1) < 0.01
stretch_rms = np.sqrt(bond_variance(temperature))
quartic_ratio = fourth * stretch_rms / (4 * abs(third))
fermi = hbar**2 / (2 * m_e) * (3 * np.pi**2 * valence / cell_volume)**(2 / 3)
dos_spin = 0.75 * valence / fermi
rate_ep = 2 * np.pi / 3 * hbar * dos_spin * ep_coupling * w_mode**2

# ---------- printed numbers ----------
ps = 1e-12
print(f"mass {mass/atomic_mass:.0f} u; bond {bond*1e9:.3f} nm; a {lattice_a*1e9:.4f} nm")
print(f"bond stiffness {stiffness:.0f} N/m; Morse exponent {morse_a*1e-9:.0f} 1/nm")
print(f"third derivative of bond energy {third:.3e} N/m^2")
print(f"reduced wave vector zeta {zeta} along [110]; mesh {mesh}^3")
print(f"supercell |T| allowed, sum = G: direct {abs(direct_G):.5e}, "
      f"formula {abs(formula_G):.5e} N/m^2")
print(f"supercell |T| forbidden triple: {abs(direct_bad):.1e} N/m^2")
print(f"number-state test occupations n: {nb[0]:.4f} {nb[1]:.4f} {nb[2]:.4f}")
print(f"absorption factor: state sum {fac_abs:.5f}, n1-n2 {nb[1]-nb[2]:.5f}")
print(f"emission factor: state sum {fac_emi:.5f}, 1+n1+n2 {1+nb[0]+nb[1]:.5f}")
print(f"equal-mode emission: state sum {fac_same:.5f}, (1+2n)/2 {0.5+ns[0]:.5f}")
print(f"diagonalized decay rate / golden rule {decay_ratio:.4f}")
print(f"survival of level outside the continuum {off_shell:.4f}")
names = ["T[1-10]", "T[001]", "L[110]"]
for j, name in enumerate(names):
    tau = 1 / total[j, room]
    print(f"{name}: frequency {w_mode[j]/(2*np.pi)*1e-12:.3f} THz, "
          f"energy {hbar*w_mode[j]/charge*1e3:.2f} meV, "
          f"n(300 K) {bose(w_mode[j], temperature):.3f}")
    for i, temp in enumerate(temps):
        print(f"  {temp:.0f} K: absorption {rates[j,0,i]*ps:.4f}, "
              f"emission {rates[j,1,i]*ps:.4f}, total {total[j,i]*ps:.4f} 1/ps")
    print(f"  300 K: lifetime {tau/ps:.3f} ps, full width "
          f"{hbar/tau/charge*1e3:.3f} meV, 1/(w tau) {1/(w_mode[j]*tau):.4f}")
    print(f"  speed {velocity[j]:.0f} m/s, mean free path {velocity[j]*tau*1e9:.2f} nm, "
          f"rate ratio 600 K/300 K {total[j,3]/total[j,2]:.3f}")
    print(f"  Gaussian-delta total at 300 K {total_gauss[j]*ps:.4f} 1/ps")
    print(f"  neglected: electron-phonon {rate_ep[j]*ps:.4f} 1/ps, "
          f"film boundary {velocity[j]/film*ps:.4f} 1/ps")
    print(f"  Gruneisen {gamma_mode[j]:.3f}, expansion shift "
          f"{-100*gamma_mode[j]*dilation:.2f} % of frequency")
print(f"film thickness {film*1e9:.0f} nm; electron-phonon coupling {ep_coupling}")
print(f"Fermi energy {fermi/charge:.2f} eV; states per eV, spin, atom {dos_spin*charge:.3f}")
print(f"bulk modulus {bulk*1e-9:.1f} GPa; volume dilation at 300 K {100*dilation:.2f} %")
print(f"rms bond stretch at 300 K {stretch_rms*1e12:.2f} pm")
print(f"quartic/cubic bond energy at that stretch {quartic_ratio:.3f}, "
      f"squared {quartic_ratio**2:.4f}")
print("verified")
```

It prints:

```
mass 27 u; bond 0.286 nm; a 0.4045 nm
bond stiffness 20 N/m; Morse exponent 15 1/nm
third derivative of bond energy -9.000e+11 N/m^2
reduced wave vector zeta 0.4 along [110]; mesh 48^3
supercell |T| allowed, sum = G: direct 4.09973e+10, formula 4.09973e+10 N/m^2
supercell |T| forbidden triple: 6.4e+00 N/m^2
number-state test occupations n: 0.5820 0.3746 0.1114
absorption factor: state sum 0.26320, n1-n2 0.26320
emission factor: state sum 1.95661, 1+n1+n2 1.95661
equal-mode emission: state sum 0.99896, (1+2n)/2 0.99896
diagonalized decay rate / golden rule 1.0059
survival of level outside the continuum 0.9848
T[1-10]: frequency 3.952 THz, energy 16.34 meV, n(300 K) 1.134
  0 K: absorption 0.0000, emission 0.0000, total 0.0000 1/ps
  77 K: absorption 0.0419, emission 0.0000, total 0.0419 1/ps
  300 K: absorption 0.3998, emission 0.0000, total 0.3998 1/ps
  600 K: absorption 0.8477, emission 0.0000, total 0.8477 1/ps
  300 K: lifetime 2.501 ps, full width 0.263 meV, 1/(w tau) 0.0161
  speed 2443 m/s, mean free path 6.11 nm, rate ratio 600 K/300 K 2.120
  Gaussian-delta total at 300 K 0.3819 1/ps
  neglected: electron-phonon 0.0655 1/ps, film boundary 0.0244 1/ps
  Gruneisen 1.209, expansion shift -2.59 % of frequency
T[001]: frequency 5.588 THz, energy 23.11 meV, n(300 K) 0.692
  0 K: absorption 0.0000, emission 0.0070, total 0.0070 1/ps
  77 K: absorption 0.0155, emission 0.0119, total 0.0274 1/ps
  300 K: absorption 0.1067, emission 0.0396, total 0.1463 1/ps
  600 K: absorption 0.2215, emission 0.0784, total 0.2999 1/ps
  300 K: lifetime 6.837 ps, full width 0.096 meV, 1/(w tau) 0.0042
  speed 3456 m/s, mean free path 23.63 nm, rate ratio 600 K/300 K 2.051
  Gaussian-delta total at 300 K 0.1580 1/ps
  neglected: electron-phonon 0.1309 1/ps, film boundary 0.0346 1/ps
  Gruneisen 1.760, expansion shift -3.78 % of frequency
L[110]: frequency 7.516 THz, energy 31.09 meV, n(300 K) 0.430
  0 K: absorption 0.0000, emission 0.1185, total 0.1185 1/ps
  77 K: absorption 0.0000, emission 0.1476, total 0.1476 1/ps
  300 K: absorption 0.0000, emission 0.4221, total 0.4221 1/ps
  600 K: absorption 0.0000, emission 0.8266, total 0.8266 1/ps
  300 K: lifetime 2.369 ps, full width 0.278 meV, 1/(w tau) 0.0089
  speed 2872 m/s, mean free path 6.80 nm, rate ratio 600 K/300 K 1.958
  Gaussian-delta total at 300 K 0.4491 1/ps
  neglected: electron-phonon 0.2369 1/ps, film boundary 0.0287 1/ps
  Gruneisen 2.007, expansion shift -4.31 % of frequency
film thickness 100 nm; electron-phonon coupling 0.4
Fermi energy 11.68 eV; states per eV, spin, atom 0.193
bulk modulus 65.9 GPa; volume dilation at 300 K 2.15 %
rms bond stretch at 300 K 10.64 pm
quartic/cubic bond energy at that stretch 0.093, squared 0.0087
verified
```
